# Spin-orbit correction to a scalar-relativistic metal–iodine bond energy

## The problem

A scalar-relativistic calculation keeps the relativistic effects that do not involve spin and omits spin-orbit coupling. For a closed-shell diatomic molecule MI, suppose that it gives

$$D_{\rm SR}=E_{\rm SR}({\rm M})+E_{\rm SR}({\rm I})-E_{\rm SR}({\rm MI})=3.00\ {\rm eV}=289.5\ {\rm kJ/mol}.$$

This is the energy from the minimum of the molecular curve to two free, neutral atoms. The metal atom has an S ground state, as copper has. The free iodine atom has the configuration $5p^5$, whose $^2P$ term is split into a lower level with $J=3/2$ and an upper level with $J=1/2$, separated by an energy $\Delta$ of about $7600\ {\rm cm^{-1}}$. The worked numbers take $\Delta=7603\ {\rm cm^{-1}}$ as a given input.

By how much does spin-orbit coupling change the bond energy, and how much of that change survives when the molecule's own spin-orbit energy is included?

## A tempting solution

The scalar calculation has one iodine energy where nature has two levels. Splitting a level pushes one part up and the other down, so it seems natural to put the scalar energy midway between them. The ground level would then lie lower by

$$\frac{\Delta}{2}=\frac{7603}{2}\ {\rm cm^{-1}}\approx 3802\ {\rm cm^{-1}},$$

which is 45.5 kJ/mol. The free atom is a product of dissociation, so lowering its energy makes the bond easier to break. The corrected bond energy would be $289.5-45.5=244.0$ kJ/mol.

The direction of the correction is right, but its size is not. The fault lies in the word "midway". The two levels do not hold the same number of states: a level $J$ has $2J+1$ states, so the lower has four and the upper two. Whether the scalar energy lies at the midpoint, at the weighted mean or elsewhere has to be derived from the spin-orbit operator.

## The levels of the iodine atom

Assume that the $5p^5$ configuration is isolated, so that spin-orbit coupling acts within it and does not mix in other configurations. The operator is then

$$H_{\rm SO}=\zeta\sum_i \mathbf l_i\cdot\mathbf s_i,\qquad \zeta>0,$$

with angular momenta in units of $\hbar$. For one electron, squaring $\mathbf j=\mathbf l+\mathbf s$ gives

$$\mathbf l\cdot\mathbf s=\tfrac12\left[j(j+1)-l(l+1)-s(s+1)\right].$$

With $l=1$ and $s=1/2$, the last two terms are $2$ and $3/4$. Hence

$$j=\tfrac32:\ \tfrac12\left(\tfrac{15}{4}-\tfrac{11}{4}\right)=\tfrac12,
\qquad
j=\tfrac12:\ \tfrac12\left(\tfrac34-\tfrac{11}{4}\right)=-1.$$

A single $p$ electron therefore has four states at $+\zeta/2$ and two at $-\zeta$.

Iodine has five $p$ electrons. The filled shell has spin-orbit energy

$$4\left(\frac{\zeta}{2}\right)+2(-\zeta)=0.$$

Removing an electron of energy $\varepsilon$ leaves $0-\varepsilon$. The filled shell has total angular momentum zero, so the remaining five electrons have $J$ equal to the $j$ of the missing one. The levels of $p^5$ are thus

$$E_{3/2}=-\frac{\zeta}{2}\ \text{(four states)},\qquad
E_{1/2}=+\zeta\ \text{(two states)}.$$

The order is inverted relative to a single electron, in agreement with the $J=3/2$ ground level. The splitting fixes the constant:

$$\Delta=\zeta-\left(-\frac{\zeta}{2}\right)=\frac{3\zeta}{2},\qquad
\zeta=\frac{2\Delta}{3}=5068.7\ {\rm cm^{-1}}=0.6284\ {\rm eV}.$$

## Where the scalar energy lies

Without spin-orbit coupling, all six states of the $^2P$ term have the energy $E_{\rm SR}$. With it, the Hamiltonian within the term is $E_{\rm SR}$ times the unit matrix plus the matrix of $H_{\rm SO}$. The trace of the latter is the sum of its eigenvalues,

$$4\left(-\frac{\zeta}{2}\right)+2\zeta=0.$$

The mean over the six states is therefore unchanged. The scalar energy is the degeneracy-weighted mean of the two levels. At the midpoint assumed above, the four lower states would each fall by $\Delta/2$ and the two upper ones rise by $\Delta/2$. The sum would be $-\Delta$ instead of zero.

The same conclusion holds for the single determinant that a scalar program may use, with the hole in a real orbital such as $p_z$. In real orbitals the components of $\mathbf l$ are imaginary Hermitian matrices, and the diagonal of such a matrix vanishes. The determinant therefore has no spin-orbit energy in first order, and within a fixed $5p^5$ shell its energy is that of the weighted mean. Practical scalar methods do not give the six states exactly one energy. With a def2-SVP basis, a $p_{\pm1}$ hole lies about 3 kJ/mol (LDA) or 1 kJ/mol (PBE) below a $p_z$ hole, and unrestricted and restricted open-shell Hartree-Fock energies of the atom differ by several kJ/mol. The scalar reference is uncertain by this much.

The ground level lies below this mean by

$$S_{\rm I}=0-\left(-\frac{\zeta}{2}\right)=\frac{\zeta}{2}=\frac{\Delta}{3}.$$

In numbers,

$$S_{\rm I}=\frac{7603}{3}\ {\rm cm^{-1}}=2534.3\ {\rm cm^{-1}}=30.32\ {\rm kJ/mol}.$$

## The bond energy in first order

The molecule must be treated with the same operator. It is a singlet, and $H_{\rm SO}$ is linear in the electron spins. A singlet is unchanged by any rotation of the spins alone. A half turn about the spin $x$ axis reverses $s_y$ and $s_z$, and one about the $z$ axis reverses $s_x$. Each term of $H_{\rm SO}$ can thus be turned into its negative without changing the state, so its expectation value is zero.

The metal atom, with zero orbital angular momentum, has no first-order spin-orbit energy either. If $\delta E_{\rm mol}\le 0$ denotes the spin-orbit energy of the molecule beyond first order, then

$$D_{\rm SO}=E_{\rm SR}({\rm M})+\left[E_{\rm SR}({\rm I})-\frac{\Delta}{3}\right]-\left[E_{\rm SR}({\rm MI})+\delta E_{\rm mol}\right],$$

and therefore

$$D_{\rm SO}=D_{\rm SR}-\frac{\Delta}{3}+|\delta E_{\rm mol}|.$$

This formula keeps the assumption of an isolated $5p$ shell, so $\delta E_{\rm mol}$ means only the part that arises within that shell. The total spin-orbit energy of a real molecule also contains tens of kJ/mol or more from mixing with other shells. That part largely cancels against the same term in the free atom and must not be inserted here. Neglecting the last term gives a bond energy of about 259 kJ/mol. The midpoint argument gave 244 kJ/mol, so it overstated the atomic correction by half.

The correction belongs to the free iodine atom and not to the bond as such. In the ionic dissociation MI → M$^+$ + I$^-$, the iodide ion has a filled $p$ shell, and this first-order term is absent. It is also absent from an exchange MI + M′ → M + M′I between S-state metals, because no free iodine atom appears on either side.

## What the molecule gives back

Bonding removes the orbital degeneracy of the iodine hole, but spin-orbit coupling can still mix the bonded state with excited states. A small model sizes this effect. It has one metal $s$ orbital, the three iodine $p$ orbitals and six electrons. The bond lies along $z$.

Let $|C\rangle$ be the covalent singlet, with one electron in $s$, one in $p_z$, and $p_x$ and $p_y$ filled. Let $|I\rangle$ be the ionic state M$^+$I$^-$, with the $p$ shell filled. Showing the two bonding electrons alone,

$$|C\rangle=\frac{1}{\sqrt2}\left(s^\dagger_\uparrow p^\dagger_{z\downarrow}+p^\dagger_{z\uparrow}s^\dagger_\downarrow\right)|0\rangle,
\qquad
|I\rangle=p^\dagger_{z\uparrow}p^\dagger_{z\downarrow}|0\rangle .$$

The covalent energy is set to zero and the ionic energy is $A$. An electron hops between $s$ and $p_z$ with amplitude $t$. Hopping turns each of the two terms of $|C\rangle$ into $|I\rangle$ with the same sign, so

$$\langle I|H|C\rangle=\frac{t+t}{\sqrt2}=\sqrt2\,t .$$

The configuration M$^-$I$^+$ is left out.

### The scalar bond

The energies without spin-orbit coupling satisfy

$$(0-E)(A-E)-2t^2=0,\qquad\text{or}\qquad E^2-AE-2t^2=0.$$

The lower root is $E=A/2-\sqrt{A^2/4+2t^2}$. At separation $t=0$, and the neutral atoms at energy zero are the ground state as long as the separated ions lie higher. Hence

$$D_{\rm SR}=-E=-\frac A2+\sqrt{\frac{A^2}{4}+2t^2}.$$

Choose $A=-1.5$ eV and $t=1.5$ eV at the bonding distance, with the separated ions 4.5 eV above the neutral atoms. Then

$$D_{\rm SR}=0.75+\sqrt{0.5625+4.5}=0.75+2.25=3.00\ {\rm eV},$$

which is the bond energy of the problem.

Write the ground state as $c_C|C\rangle+c_I|I\rangle$. The covalent row of the eigenvalue equation reads $\sqrt2\,t\,c_I=-D_{\rm SR}c_C$, so $c_I=-D_{\rm SR}c_C/(\sqrt2\,t)$. Normalisation gives the covalent weight

$$w=c_C^2=\frac{1}{1+D_{\rm SR}^2/(2t^2)}=\frac{2t^2}{D_{\rm SR}^2+2t^2}=\frac{4.5}{9+4.5}=\frac13 .$$

### The spin-orbit coupling

The ionic state has a filled $p$ shell, on which $H_{\rm SO}$ gives zero. The covalent state has a hole in $p_z$, and a hole feels $-\zeta\,\mathbf l\cdot\mathbf s$. Use

$$\mathbf l\cdot\mathbf s=l_zs_z+\tfrac12\left(l_+s_-+l_-s_+\right).$$

For a hole with $m=0$ and spin up, the first and last terms give zero, while $l_+|0\rangle=\sqrt2\,|1\rangle$. Therefore

$$\mathbf l\cdot\mathbf s\,|0,\uparrow\rangle=\frac{1}{\sqrt2}|1,\downarrow\rangle .$$

Acting once more,

$$\mathbf l\cdot\mathbf s\,|1,\downarrow\rangle=-\frac12|1,\downarrow\rangle+\frac1{\sqrt2}|0,\uparrow\rangle .$$

A hole that starts with spin down behaves in the same way, with $m=-1$ in place of $m=1$. The metal electron is a spectator. The two spin parts of $|C\rangle$ thus go to one normalised combination $|\pi\rangle$, in which the hole is in a $\pi$ orbital. After multiplication by $-\zeta$, the coupling between $|C\rangle$ and $|\pi\rangle$ has magnitude $\zeta/\sqrt2$, and $|\pi\rangle$ has the diagonal energy $+\zeta/2$.

Hopping does not act on $|\pi\rangle$. Its $p_z$ orbital is full, so the $s$ electron cannot enter it, and moving a $p_z$ electron to the metal would produce the omitted M$^-$I$^+$. In the order $|I\rangle,|C\rangle,|\pi\rangle$, with the phase of $|\pi\rangle$ chosen to make the coupling positive, the Hamiltonian is

$$H=\begin{pmatrix}A&\sqrt2\,t&0\\ \sqrt2\,t&0&\zeta/\sqrt2\\ 0&\zeta/\sqrt2&\zeta/2\end{pmatrix}.$$

These three states couple to no others within the model. As a test, the full Hamiltonian of all thirteen states (twelve covalent and one ionic) was built from determinants and diagonalised for the parameters above. Its ground-state energy agrees with the lowest eigenvalue of this matrix.

### The size of the term

In second order, the ground state at $-D_{\rm SR}$ couples to $|\pi\rangle$ at zero. The squared matrix element is $w\zeta^2/2$, and the energy denominator is $-D_{\rm SR}-0$. Thus

$$\delta E_{\rm mol}\approx-\frac{w\zeta^2}{2D_{\rm SR}}
=-\frac{0.3333\times(0.6284)^2}{2\times3.00}\ {\rm eV}=-0.0219\ {\rm eV},$$

or $-2.12$ kJ/mol. The diagonal energy of $|\pi\rangle$ widens the gap from $D_{\rm SR}$ to about $D_{\rm SR}+\zeta/2=3.31$ eV. This reduces the magnitude to $2.12\times3.00/3.31=1.92$ kJ/mol, which is also the value from the full model.

The net lowering of the bond energy is therefore

$$30.32-1.92=28.40\ {\rm kJ/mol},$$

and the model bond energy with spin-orbit coupling is 261.1 kJ/mol, or 2.706 eV. In this model the molecule thus returns about 6% of the atomic term $\Delta/3$, and the other 94% survives as the net lowering.

## Other bonds and the limits of the result

The term returned by the molecule depends on how covalent the bond is. Hold $D_{\rm SR}$ at 3.00 eV, but set $A=0$ and $t=3.00/\sqrt2=2.1213$ eV. The covalent weight rises from one third to one half. The molecular term becomes $-2.86$ kJ/mol and the net lowering 27.45 kJ/mol. In the opposite limit, a purely ionic bond has $w=0$. The molecule then contains a filled iodine shell, and the net lowering in this model is the full $\Delta/3$, provided $D_{\rm SR}>\Delta/3$. A weaker ionic bond would lie above the spin-orbit-lowered atoms and disappear.

The result fails when the bond is too weak to hold the hole in $p_z$. Let $t\to0$ with $A$ large and positive, so that the ionic state drops out. The remaining two-state problem is

$$E\left(E-\frac\zeta2\right)-\frac{\zeta^2}{2}=(E-\zeta)\left(E+\frac\zeta2\right)=0.$$

Its lower root is $-\zeta/2$, the energy of the free atom. The "molecule" then gains as much from spin-orbit coupling as its fragments do, and the correction to the bond energy vanishes, as it must when there is no bond. In second order, the molecular term $w\zeta^2/(2D_{\rm SR})$ divided by the atomic term $\Delta/3=\zeta/2$ is $w\zeta/D_{\rm SR}$. The molecular remainder is therefore small whenever $D_{\rm SR}\gg\zeta$, and a mostly ionic bond, with small $w$, tolerates a smaller $D_{\rm SR}$, as long as it stays well above $\zeta/2$. Near $\zeta/2$ the second-order ratio fails: for $w=0.05$ and $D_{\rm SR}=0.35$ eV the model gives 0.13 against the estimate 0.09. Here the ratio is $0.3333\times0.6284/3.00\approx0.07$.

Three further conditions matter in use:

- The correction applies once for each iodine atom released. Complete atomisation of a closed-shell MI$_n$ calls for $n\Delta/3$ in first order. An open-shell molecule in an orbitally degenerate state, such as a linear $^2\Pi$ MI$_2$, has a first-order stabilisation of its own, which reduces the correction.
- A metal atom or fragment with unquenched orbital angular momentum has a stabilisation of its own, which lowers the bond energy further and must be found separately.
- If the calculation already contains spin-orbit coupling, subtracting $\Delta/3$ would count the effect twice.

## Dissociation at 800 K

In an equilibrium constant the degeneracy matters as well as the energy. Suppose that the scalar treatment counts all six $^2P$ states at the mean energy. Its electronic partition function for iodine is then 6. With spin-orbit coupling it is $4e^{\zeta/2kT}+2e^{-\zeta/kT}$. Taking out the first exponential, and using $\zeta/2=\Delta/3$ and $3\zeta/2=\Delta$, the dissociation constant is multiplied by

$$R=\frac{4+2e^{-\Delta/kT}}{6}\,e^{\Delta/3kT}.$$

At 800 K, $kT=0.06894$ eV. The exponent is $0.3142/0.06894=4.56$, and the upper level holds a fraction of about $6\times10^{-7}$ of the iodine atoms. Hence

$$R\approx\frac46\,e^{4.56}\approx64 .$$

The loss of degeneracy, from six states to four, removes a third of the factor that the energy alone would give. The molecule is lowered too. The bond energy falls by $3.0000-2.7057=0.2943$ eV and the atom by 0.3142 eV, so the molecule is lowered by the difference, 0.0199 eV. This multiplies the constant by $e^{-0.0199/0.06894}\approx0.75$. The net factor is about 48. When $kT\gg\Delta$, the first-order terms of $R$ cancel, $(1-\Delta/3kT)(1+\Delta/3kT)\approx1$, because the mean energy of the six states has not moved.

Nuclear motion changes the bond energy but not the spin-orbit shift, if the same vibrational wavenumber is used in both treatments. For a rough 260 cm$^{-1}$, the zero-point energy of the molecule is 1.56 kJ/mol, which lowers the dissociation energy. With $R$ now denoting the gas constant, the enthalpy at 800 K contains $\tfrac52RT$ for each atom and $\tfrac72RT$ plus the vibrational heat for the molecule, treated as a rigid rotor and harmonic oscillator. The difference from 0 K is

$$5RT-\tfrac72RT-U_{\rm vib}=\tfrac32RT-U_{\rm vib}=4.76\ {\rm kJ/mol}.$$

The dissociation enthalpy with spin-orbit coupling is thus $261.1-1.56+4.76\approx264$ kJ/mol, against about 293 kJ/mol from the scalar value.

## Comparison with copper(I) iodide vapour

The parameters were chosen in the regime of the CuI molecule; they are not a computed potential curve. Copper(I) iodide is evaporated to make p-type transparent films, and 800 K is a plausible source temperature. Roughly, copper has an ionisation energy of 7.7 eV and iodine an electron affinity of 3.1 eV, which puts the separated ions about 4.6 eV above the ground-state atoms. Measured from the scalar mean, which is the zero of the model, this is about 4.3 eV. The model uses 4.5 eV, and its bond energies do not depend on this value as long as the separated ions lie above the atoms. A bond energy near 3 eV is also of the right size. The real bond departs from the model through the copper $d$ shell, the configuration M$^-$I$^+$ and the mixing of iodine $5p$ with other shells. Their effect is not included in the numbers above, and it need not be small beside the molecular term of 1.92 kJ/mol. Adding M$^-$I$^+$ to the model at 6 or 3 eV, with $t$ readjusted to keep $D_{\rm SR}=3.00$ eV, raises that term to about 2.5 or 3.0 kJ/mol. Mixing with other shells gives even a filled iodide shell some spin-orbit energy beyond first order, which need not cancel exactly against the corresponding energy of the free atom. The model does not give the size of this difference. Two-component Hartree-Fock with small-core pseudopotentials and spin-orbit coupling on iodine only puts the net lowering for CuI between about 0.9 and 1.0 of the $\Delta/3$ of the same method, depending on the basis. For real CuI, the atomic term $\Delta/3$ is therefore a guide to the size of the correction, and the 94% should not be carried over as a precise fraction. The change of covalent weight from one third to one half, which moves the shift by about 1 kJ/mol, shows the sensitivity to one parameter and is not an error bound. The vapour also contains larger molecules such as Cu$_3$I$_3$, so the factor of 48 describes the dissociation of the model diatomic and not the composition of a real source.

## Computed results

```
FREE IODINE ATOM
fine-structure splitting (input): 7603 cm^-1
spin-orbit constant zeta: 5068.7 cm^-1
spin-orbit constant zeta: 0.6284 eV
J=3/2 level from weighted mean: -2534.3 cm^-1
J=1/2 level from weighted mean: 5068.7 cm^-1
atomic stabilisation: 2534.3 cm^-1
atomic stabilisation: 0.3142 eV
atomic stabilisation: 30.32 kJ/mol
MODEL BOND, REGIME OF CuI VAPOUR
ionic energy, bonded (input): -1.5 eV
hopping, bonded (input): 1.5 eV
ionic energy, separated (input): 4.5 eV
covalent weight: 0.3333
scalar bond energy: 3.0000 eV
scalar bond energy: 289.5 kJ/mol
bond energy, atomic correction only: 259.1 kJ/mol
molecular shift, second order: -2.12 kJ/mol
molecular shift, full model: -1.92 kJ/mol
bond energy with spin-orbit, full model: 2.7057 eV
bond energy with spin-orbit, full model: 261.1 kJ/mol
net lowering of bond energy: 28.40 kJ/mol
MORE COVALENT BOND OF EQUAL SCALAR STRENGTH
hopping: 2.1213 eV; ionic energy: 0.0 eV
covalent weight: 0.5000
molecular shift, full model: -2.86 kJ/mol
net lowering of bond energy: 27.45 kJ/mol
TEMPERATURE OF USE AND NUCLEAR MOTION
source temperature (input): 800 K
thermal energy kT: 0.06894 eV
dissociation constant factor, atom only: 63.6
dissociation constant factor, net: 47.6
fraction of iodine atoms in J=1/2: 5.76e-07
mean iodine excitation energy: 5.24e-05 kJ/mol
vibrational wavenumber (rough input): 260 cm^-1
zero-point energy of molecule: 1.56 kJ/mol
heat-content correction, 0 K to source: 4.76 kJ/mol
```
